# XPS atomic percentages of layered films are not depth averages: test program

```python
"""XPS percentages of a layered film are escape-weighted, not depth-averaged.

Result under test, for layer A (thickness t1) on layer B (thickness t2):
  C_A = n_A*Lam*(1-exp(-t1/Lam))
  C_B = n_B*Lam*exp(-t1/Lam)*(1-exp(-t2/Lam))
  reported share of A = C_A/(C_A+C_B) when both lines have the same Lam.
n: atoms per nm^3; C: counted atoms per nm^2; Lam = L*cos(theta), in nm;
L: effective attenuation length; theta: emission angle from the normal.
If the lines differ in Lam, the software reports C_i/Lam_i.
Example: A = Al in Al2O3, B = Hf in HfO2, rough rounded parameters.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.special import erfc, expn

n_al, n_hf, n_si = 35.0, 28.0, 50.0
t_al, t_hf = 2.0, 2.5
L = 2.5
total = t_al + t_hf
cos60 = np.cos(np.radians(60.0))


def layer_count(n, top, thickness, lam):
    return n * lam * np.exp(-top / lam) * (1 - np.exp(-thickness / lam))


def share(a, b):
    return 100 * a / (a + b)


def bilayer_share(lam, t1=t_al, t2=t_hf):
    return share(layer_count(n_al, 0, t1, lam),
                 layer_count(n_hf, t1, t2, lam))


def slice_count(density, dz, lam):
    """Pass electrons through thin slices, each removing dz/lam of them."""
    loss = dz / lam * np.ones_like(density)
    entry = np.concatenate(([1.0], np.cumprod(1 - loss)[:-1]))
    return np.sum(density * entry * (1 - loss / 2)) * dz


# Slice description of the film
n_slices = 90000
dz = total / n_slices
z = (np.arange(n_slices) + 0.5) * dz
al = np.where(z < t_al, n_al, 0.0)
hf = np.where(z >= t_al, n_hf, 0.0)
areal_al, areal_hf = al.sum() * dz, hf.sum() * dz
true_share = share(areal_al, areal_hf)
assert abs(true_share - 50) < 1e-6

# Closed layer formulas against slice-by-slice attenuation
for lam in (L, L * cos60, 10.0):
    assert np.isclose(slice_count(al, dz, lam),
                      layer_count(n_al, 0, t_al, lam), rtol=3e-4)
    assert np.isclose(slice_count(hf, dz, lam),
                      layer_count(n_hf, t_al, t_hf, lam), rtol=3e-4)
f0, f60 = bilayer_share(L), bilayer_share(L * cos60)

# Random escape: tests the path length z/cos(theta) and the uniform film
rng = np.random.default_rng(7)
n_atoms = 400000


def escaped(depth, cosine):
    return rng.exponential(L, depth.size) > depth / cosine


mc_share = {}
for cosine, expected in ((1.0, f0), (cos60, f60)):
    top = escaped(rng.uniform(0, t_al, n_atoms), cosine).sum()
    low = escaped(rng.uniform(t_al, total, n_atoms), cosine).sum()
    mc_share[cosine] = share(top, low)
    assert abs(mc_share[cosine] - expected) < 0.5
    # uniform film with the composition that the bilayer seems to have at 0 deg
    is_al = rng.random(n_atoms) < f0 / 100
    out = escaped(rng.uniform(0, total, n_atoms), cosine)
    assert abs(100 * is_al[out].mean() - f0) < 0.8

# Mean weight per atom, and its ordering for several thickness pairs
w_al = layer_count(n_al, 0, t_al, L) / areal_al
w_hf = layer_count(n_hf, t_al, t_hf, L) / areal_hf
for t1, t2 in ((0.3, 0.3), (0.3, 4.0), (4.0, 0.3), (3.0, 3.0)):
    step = (t1 + t2) / 20000
    depth = (np.arange(20000) + 0.5) * step
    upper, lower = (depth < t1) * 1.0, (depth >= t1) * 1.0
    mean_up = slice_count(upper, step, L) / (upper.sum() * step)
    mean_low = slice_count(lower, step, L) / (lower.sum() * step)
    assert mean_low < np.exp(-t1 / L) < mean_up

# Covariance form of the error
atoms = al + hf
local = al / atoms
weight = np.exp(-z / L)
mean_w = np.average(weight, weights=atoms)
mean_x = np.average(local, weights=atoms)
cov = np.average((local - mean_x) * (weight - mean_w), weights=atoms)
assert abs(100 * cov / mean_w - (f0 - true_share)) < 1e-4

# Large-Lam limit
z_al, z_hf = np.average(z, weights=al), np.average(z, weights=hf)
slope = 0.25 * (z_hf - z_al)
far = 1000.0
f_far = share(slice_count(al, dz, far), slice_count(hf, dz, far)) / 100
assert np.isclose((f_far - 0.5) * far, slope, rtol=0.01)
first_order = 50 + 100 * slope / L

# Reversed order, checked by slices
f_rev = share(layer_count(n_al, t_hf, t_al, L), layer_count(n_hf, 0, t_hf, L))
assert abs(share(slice_count(al[::-1], dz, L),
                 slice_count(hf[::-1], dz, L)) - f_rev) < 0.02

# Depth that supplies 95 % of the signal of a thick uniform solid
depth95 = L * np.log(20)
uniform = np.ones(100000)
assert np.isclose(slice_count(uniform, depth95 / 100000, L) / L, 0.95,
                  atol=1e-4)

# Unequal attenuation lengths: a thin buried layer can read high
L_short, thin1, thin2 = 1.5, 0.4, 0.5
f_thin = share(layer_count(n_al, 0, thin1, L) / L,
               layer_count(n_hf, thin1, thin2, L_short) / L_short)
step = (thin1 + thin2) / 90000
depth = (np.arange(90000) + 0.5) * step
f_thin_slices = share(
    slice_count(n_al * (depth < thin1), step, L) / L,
    slice_count(n_hf * (depth >= thin1), step, L_short) / L_short)
assert abs(f_thin - f_thin_slices) < 0.02 and f_thin_slices < 50
f_thin_common = bilayer_share(L, thin1, thin2)
assert f_thin_common > 50


# Thicknesses from two angles, using slice data as the measurement
def thicknesses(share0, share60):
    ratio0 = share0 / (100 - share0)

    def upper_thickness(t2):
        return L * np.log(1 + ratio0 * n_hf / n_al * (1 - np.exp(-t2 / L)))

    t2 = brentq(lambda t: bilayer_share(L * cos60, upper_thickness(t), t)
                - share60, 0.1, 10)
    return upper_thickness(t2), t2


data0 = share(slice_count(al, dz, L), slice_count(hf, dz, L))
data60 = share(slice_count(al, dz, L * cos60), slice_count(hf, dz, L * cos60))
fit = thicknesses(data0, data60)
assert np.allclose(fit, (t_al, t_hf), atol=0.01)
fit_error = thicknesses(data0, data60 + 1.0)

# Neglected effects, each as a changed Al share
L_in_al, L_in_hf = 2.8, 2.0
L_profile = np.where(z < t_al, L_in_al, L_in_hf)
f_matrix = share(slice_count(al, dz, L_profile),
                 slice_count(hf, dz, L_profile))
photon, bind_al, bind_hf = 1487.0, 75.0, 17.0
ke_al, ke_hf = photon - bind_al, photon - bind_hf
L_hf_line = L * (ke_hf / ke_al) ** 0.75
carbon = 1.0
f_line = share(layer_count(n_al, carbon, t_al, L) / L,
               layer_count(n_hf, carbon + t_al, t_hf, L_hf_line) / L_hf_line)
sigma = 0.4
mixed = 0.5 * erfc((z - t_al) / (np.sqrt(2) * sigma))
f_mixed = share(slice_count(n_al * mixed, dz, L),
                slice_count(n_hf * (1 - mixed), dz, L))
columns = np.array([1.5, 2.5])
f_rough = share(layer_count(n_al, 0, columns, L).mean(),
                layer_count(n_hf, columns, t_hf, L).mean())


def accepted_share(angle):
    lam = L * np.cos(np.radians(np.linspace(angle - 10, angle + 10, 201)))
    return share(layer_count(n_al, 0, t_al, lam).mean(),
                 layer_count(n_hf, t_al, t_hf, lam).mean())


c_al = layer_count(n_al, 0, t_al, L)
c_hf = layer_count(n_hf, t_al, t_hf, L)
f_factor = share(1.1 * c_al, c_hf)
xray_length = 1000.0
f_xray = bilayer_share(1 / (1 / L + 1 / xray_length))
c_si = n_si * L * np.exp(-total / L)
with_si = 100 * np.array([c_al, c_hf, c_si]) / (c_al + c_hf + c_si)

# Elastic scattering: isotropic transport in a half-space. By reciprocity the
# escape weight at a depth is the flux that an incoming beam produces there.
albedo = 0.2
edges = np.linspace(0, 16, 641)
mid = 0.5 * (edges[1:] + edges[:-1])
width = edges[1] - edges[0]


def kernel_integral(x):
    return np.sign(x) * (1 - expn(2, np.abs(x)))


kernel = (kernel_integral(edges[None, 1:] - mid[:, None])
          - kernel_integral(edges[None, :-1] - mid[:, None]))


def escape_weight(mu):
    phi = np.linalg.solve(np.eye(mid.size) - albedo / 2 * kernel,
                          np.exp(-mid / mu))
    surface = 1 + albedo / 2 * np.diff(kernel_integral(edges)) @ phi
    return phi, surface


nodes, gauss = np.polynomial.legendre.leggauss(64)
nodes, gauss = (nodes + 1) / 2, gauss / 2
h_nodes = np.ones(64)
for _ in range(100):
    integral = (gauss * h_nodes / (nodes[:, None] + nodes)).sum(axis=1)
    h_nodes = 1 / (1 - albedo / 2 * nodes * integral)

phi_normal, _ = escape_weight(1.0)
nm_per_unit = L / np.average(mid, weights=phi_normal)
f_elastic = []
for mu in (1.0, cos60):
    phi, surface = escape_weight(mu)
    h_mu = 1 / (1 - albedo / 2 * mu * np.sum(gauss * h_nodes / (mu + nodes)))
    assert abs(surface - h_mu) < 2e-3
    running = np.concatenate(([0.0], np.cumsum(phi) * width))
    at_al, at_end = np.interp([t_al, total], edges * nm_per_unit, running)
    f_elastic.append(share(n_al * at_al, n_hf * (at_end - at_al)))

print(f"Al density {n_al:.0f}, Hf density {n_hf:.0f} atoms/nm^3")
print(f"Al2O3 on top {t_al:.1f} nm, HfO2 below {t_hf:.1f} nm")
print(f"attenuation length L {L:.1f} nm")
print(f"atoms per area: Al {areal_al:.1f}, Hf {areal_hf:.1f} nm^-2")
print(f"true Al share of cations {true_share:.1f} %")
print(f"counted atoms at 0 deg: Al {c_al:.2f}, Hf {c_hf:.2f} nm^-2")
print(f"mean weight per atom: Al {w_al:.3f}, Hf {w_hf:.3f}")
print(f"weight at the interface {np.exp(-t_al / L):.3f}")
print(f"Hf/Al weight ratio {w_hf / w_al:.3f}")
print(f"reported Al share: 0 deg {f0:.1f} %, 60 deg {f60:.1f} %")
print(f"random-escape Al share: 0 deg {mc_share[1.0]:.1f} %, "
      f"60 deg {mc_share[cos60]:.1f} %")
print(f"covariance {cov:.4f}, mean weight {mean_w:.4f}, "
      f"error {100 * cov / mean_w:.1f} points")
print(f"reversed order, 0 deg: Al share {f_rev:.1f} %")
print(f"mean depths: Al {z_al:.2f} nm, Hf {z_hf:.2f} nm")
print(f"first-order Al share at L = {L:.1f} nm: {first_order:.1f} %")
print(f"Al share for L = 10 nm: {bilayer_share(10.0):.1f} %, "
      f"first order {50 + 100 * slope / 10:.1f} %")
print(f"95 % sampling depth {depth95:.2f} nm, film {total:.1f} nm")
print(f"with Si kept ({n_si:.0f} nm^-3): Al {with_si[0]:.1f}, "
      f"Hf {with_si[1]:.1f}, Si {with_si[2]:.1f} %")
print(f"thin film {thin1:.1f}/{thin2:.1f} nm, common L {L:.1f} nm: "
      f"Al share {f_thin_common:.1f} %")
print(f"same thin film, buried line L {L_short:.1f} nm: "
      f"Al share {f_thin:.1f} %")
print(f"two-angle thicknesses: {fit[0]:.2f} and {fit[1]:.2f} nm")
print(f"same, 60 deg share 1 point high: {fit_error[0]:.2f} "
      f"and {fit_error[1]:.2f} nm")
print("Neglected effects: Al share at 0 deg unless stated")
print(f"L {L_in_al:.1f} nm in Al2O3, {L_in_hf:.1f} nm in HfO2, same divisor: "
      f"{f_matrix:.1f} %")
print(f"kinetic energies Al {ke_al:.0f} eV, Hf {ke_hf:.0f} eV; "
      f"Hf line L {L_hf_line:.2f} nm")
print(f"line energies and {carbon:.1f} nm carbon: {f_line:.1f} %")
print(f"interface mixing, sigma {sigma:.1f} nm: {f_mixed:.1f} %")
print(f"top layer half {columns[0]:.1f}, half {columns[1]:.1f} nm: "
      f"{f_rough:.1f} %")
print(f"acceptance +-10 deg: at 0 deg {accepted_share(0):.1f} %, "
      f"at 60 deg {accepted_share(60):.1f} %")
print(f"Al sensitivity factor off by 10 %: {f_factor:.1f} %")
print(f"L = 2.0 nm: {bilayer_share(2.0):.1f} %, "
      f"L = 3.0 nm: {bilayer_share(3.0):.1f} %")
print(f"X-ray absorption depth {xray_length:.0f} nm: "
      f"shift {f_xray - f0:.3f} points")
print(f"elastic scattering, albedo {albedo:.1f}: 0 deg {f_elastic[0]:.1f} %, "
      f"60 deg {f_elastic[1]:.1f} %")
print("OK")
```

It prints:

```
Al density 35, Hf density 28 atoms/nm^3
Al2O3 on top 2.0 nm, HfO2 below 2.5 nm
attenuation length L 2.5 nm
atoms per area: Al 70.0, Hf 70.0 nm^-2
true Al share of cations 50.0 %
counted atoms at 0 deg: Al 48.18, Hf 19.88 nm^-2
mean weight per atom: Al 0.688, Hf 0.284
weight at the interface 0.449
Hf/Al weight ratio 0.413
reported Al share: 0 deg 70.8 %, 60 deg 85.1 %
random-escape Al share: 0 deg 70.8 %, 60 deg 85.0 %
covariance 0.1011, mean weight 0.4862, error 20.8 points
reversed order, 0 deg: Al share 28.6 %
mean depths: Al 1.00 nm, Hf 3.25 nm
first-order Al share at L = 2.5 nm: 72.5 %
Al share for L = 10 nm: 55.6 %, first order 55.6 %
95 % sampling depth 7.49 nm, film 4.5 nm
with Si kept (50 nm^-3): Al 54.3, Hf 22.4, Si 23.3 %
thin film 0.4/0.5 nm, common L 2.5 nm: Al share 54.5 %
same thin film, buried line L 1.5 nm: Al share 46.0 %
two-angle thicknesses: 2.00 and 2.50 nm
same, 60 deg share 1 point high: 2.13 and 2.95 nm
Neglected effects: Al share at 0 deg unless stated
L 2.8 nm in Al2O3, 2.0 nm in HfO2, same divisor: 71.9 %
kinetic energies Al 1412 eV, Hf 1470 eV; Hf line L 2.58 nm
line energies and 1.0 nm carbon: 70.4 %
interface mixing, sigma 0.4 nm: 70.2 %
top layer half 1.5, half 2.5 nm: 70.0 %
acceptance +-10 deg: at 0 deg 70.9 %, at 60 deg 84.9 %
Al sensitivity factor off by 10 %: 72.7 %
L = 2.0 nm: 75.1 %, L = 3.0 nm: 67.7 %
X-ray absorption depth 1000 nm: shift 0.045 points
elastic scattering, albedo 0.2: 0 deg 70.2 %, 60 deg 84.3 %
OK
```
